\section*{Carrier density and lower branch from a coupled Raman mode in GaAs}

\section*{Question}

I am stuck on an exercise about Raman scattering from n-type GaAs. The upper coupled LO-phonon--plasmon peak is given at $400\ \mathrm{cm^{-1}}$, at room temperature. I am to find the electron density from the zero of the long-wavelength dielectric function and then predict the lower coupled peak. The data are $\omega_T=268\ \mathrm{cm^{-1}}$ and $\omega_L=292\ \mathrm{cm^{-1}}$ for the TO and LO phonons of the undoped crystal, $\varepsilon_\infty=10.9$ and effective mass $m=0.067\,m_0$.

I took the upper peak to be the plasma frequency, since it is far above the LO phonon, and found $1.30\times10^{18}\ \mathrm{cm^{-3}}$. That ignores the coupling, and it gives me no lower peak. With the full dielectric function I get a quadratic in $\omega^2$ that contains the unknown density, and I do not see how one measured number can fix both the density and the other root. Why is a zero of $\varepsilon$ the right condition at all? And how far should I trust the density?

\section*{Answer}

One number is enough because the density is the one unknown. The equation is quadratic in $\omega^2$ but linear in the density, so solve it for the density first. The other root then follows from the product of the roots.

\subsection*{Why the modes are zeros of $\varepsilon$}

Take a cubic crystal, a parabolic conduction band, no damping, and a wavevector so small that the motion is uniform. Let $u$ be the relative displacement of the two ions in a pair, with $N$ pairs per volume, reduced mass $M$ and effective charge $Q$. Let $s$ be the displacement of the electrons, with density $n$, mass $m$ and charge $-e$. With time dependence $e^{-i\omega t}$, the equations of motion in the macroscopic field $E$ are
\begin{align}
-M\omega^2u&=-M\omega_T^2u+QE, & -m\omega^2 s&=-eE,\\
u&=\frac{QE}{M(\omega_T^2-\omega^2)}, & s&=\frac{eE}{m\omega^2}.
\end{align}
The restoring force contains $\omega_T$ because a transverse phonon at Raman wavevectors carries almost no macroscopic field. The valence electrons respond instantly and supply $\varepsilon_\infty$. Hence
\begin{equation}
D=\varepsilon_0\varepsilon_\infty E+NQu-nes
=\varepsilon_0\varepsilon_\infty E\left[1+\frac{A}{\omega_T^2-\omega^2}-\frac{\omega_p^2}{\omega^2}\right],
\end{equation}
with
\begin{equation}
A=\frac{NQ^2}{\varepsilon_0\varepsilon_\infty M},\qquad
\omega_p^2=\frac{ne^2}{\varepsilon_0\varepsilon_\infty m}.
\end{equation}
The bracket is $\varepsilon(\omega)/\varepsilon_\infty$. Note that $\omega_p$ is already screened by $\varepsilon_\infty$.

Without external charge, $\nabla\cdot\mathbf D=0$. In a longitudinal wave $\mathbf D$ is parallel to the wavevector, so this forces $D=0$. The mode has $E\neq0$, and therefore $\varepsilon(\omega)=0$. For $n=0$ the zero lies at $\omega^2=\omega_T^2+A$. This is the LO frequency of the undoped crystal, so $A=\omega_L^2-\omega_T^2$.

\subsection*{Inverting the zero}

Abbreviate $X=\omega^2$, $L=\omega_L^2$, $T=\omega_T^2$ and $W=\omega_p^2$. Combining the first two terms of the bracket gives
\begin{equation}
\frac{L-X}{T-X}-\frac{W}{X}=0
\quad\Rightarrow\quad
W=\frac{X(X-L)}{X-T}.
\label{inv}
\end{equation}
At the measured upper frequency $\omega_+$ this means
\begin{equation}
n=\frac{\varepsilon_0\varepsilon_\infty m}{e^2}\,
\frac{\omega_+^2(\omega_+^2-\omega_L^2)}{\omega_+^2-\omega_T^2}.
\label{n}
\end{equation}
Clearing the denominators instead gives your quadratic,
\begin{equation}
F(X)=X^2-(L+W)X+WT=0 .
\end{equation}
Its values $F(0)=WT>0$, $F(T)=-T(L-T)<0$ and $F(L)=-W(L-T)<0$ show that one root lies between $0$ and $T$ and the other above $L$. In this undamped, long-wavelength model no mode lies between the TO and LO frequencies. A peak there would give a negative density in \eqref{n}, a sign that the model does not describe it. The product of the roots is $X_+X_-=WT$. Inserting \eqref{inv} at $X_+$ yields
\begin{equation}
\omega_-^2=\frac{WT}{X_+}=\omega_T^2\,
\frac{\omega_+^2-\omega_L^2}{\omega_+^2-\omega_T^2}.
\label{lower}
\end{equation}
The mass and $\varepsilon_\infty$ have dropped out. Observing the lower peak therefore tests the form of the dielectric function, but it cannot reveal a wrong mass.

To see that the density is unique, write $X-L=(X-T)-(L-T)$ in \eqref{inv} and then $X/(X-T)=1+T/(X-T)$:
\begin{equation}
W=X-(L-T)-\frac{T(L-T)}{X-T},\qquad
\frac{dW}{dX}=1+\frac{T(L-T)}{(X-T)^2}>0 .
\label{slope}
\end{equation}
As $X_+$ rises from $L$ to infinity, $W$ rises from zero to infinity, so each $\omega_+>\omega_L$ belongs to one density.

\subsection*{The numbers}

The ratios may be evaluated in wavenumbers:
\begin{align}
\omega_+^2-\omega_L^2&=160000-85264=74736\ \mathrm{cm^{-2}},\\
\omega_+^2-\omega_T^2&=160000-71824=88176\ \mathrm{cm^{-2}},\\
\omega_p^2&=160000\times\frac{74736}{88176}=135612\ \mathrm{cm^{-2}}.
\end{align}
So $\omega_p=368.3\ \mathrm{cm^{-1}}$. Equation \eqref{n} needs an angular frequency, obtained by multiplying the wavenumber by $2\pi c$: $\omega_p=6.937\times10^{13}\ \mathrm{rad/s}$. Then
\begin{equation}
n=\frac{\varepsilon_0(10.9)(0.067\,m_0)(6.937\times10^{13}\ \mathrm{s^{-1}})^2}{e^2}
=1.10\times10^{18}\ \mathrm{cm^{-3}},
\end{equation}
and
\begin{equation}
\omega_-=268\sqrt{0.8476}\ \mathrm{cm^{-1}}=246.7\ \mathrm{cm^{-1}}\quad(30.6\ \mathrm{meV}).
\end{equation}
Your first estimate replaced $\omega_p^2$ by $\omega_+^2$ and is 18\% above this density. The phonon pushes the upper mode above the plasma frequency, and you counted that push as extra electrons.

How plasmon-like is the peak? Compare kinetic energies, using the displacements found above:
\begin{equation}
\frac{nms^2}{\varepsilon_0\varepsilon_\infty E^2}=\frac{W}{X^2}=\frac{X-L}{X(X-T)},\qquad
\frac{NMu^2}{\varepsilon_0\varepsilon_\infty E^2}=\frac{L-T}{(X-T)^2}.
\end{equation}
Multiplying both by $X(X-T)^2$, the electrons' share in the upper mode is
\begin{equation}
\frac{(X_+-L)(X_+-T)}{(X_+-L)(X_+-T)+X_+(L-T)}=\frac{X_+-L}{X_+-X_-}=0.75 .
\end{equation}
The first denominator equals $X_+^2-2X_+T+LT$, which by \eqref{lower} is $(X_+-T)(X_+-X_-)$. A quarter of the kinetic energy is still ionic.

\subsection*{Reading error and the two density limits}

Differentiating $\ln W$ and \eqref{lower}, with $dX=2\omega\,d\omega$, gives
\begin{equation}
\frac{d\ln n}{d\omega_+}=\frac{2\omega_+}{W}\frac{dW}{dX_+},\qquad
\frac{d\omega_-}{d\omega_+}=\frac{\omega_+}{\omega_-}\,\frac{T(L-T)}{(X_+-T)^2}.
\end{equation}
Here $dW/dX_+=1.124$. An error of $1\ \mathrm{cm^{-1}}$ in the upper peak changes $n$ by 0.66\% and the predicted lower peak by $0.20\ \mathrm{cm^{-1}}$. Other upper frequencies, with the same material parameters and still without damping and at $q\to0$, give:
\begin{center}
\begin{tabular}{cccc}
$\omega_+$ (cm$^{-1}$) & $n$ (cm$^{-3}$) & $\omega_-$ (cm$^{-1}$) & $\Delta n/n$ per cm$^{-1}$\\
295 & $8.2\times10^{16}$ & 91 & 30\%\\
300 & $1.9\times10^{17}$ & 137 & 10\%\\
350 & $7.3\times10^{17}$ & 230 & 1.1\%\\
500 & $1.9\times10^{18}$ & 258 & 0.45\%\\
700 & $3.9\times10^{18}$ & 264 & 0.30\%
\end{tabular}
\end{center}

At low density, \eqref{inv} becomes $W\simeq L(X_+-L)/(L-T)$. The density is then proportional to the small shift $\omega_+-\omega_L$, and its relative error per unit reading error grows as $1/(\omega_+-\omega_L)$. In this regime $X_-\simeq WT/L$, so $\omega_-$ grows as $\sqrt n$, and for the same reading error the lower mode is the better gauge. That holds only if the wavevector is small enough for the long-wavelength formula and damping leaves a clear peak. In backscattering at room temperature, fast electrons can shift this low-frequency mode by tens of wavenumbers, and together with collisions they broaden it.

At high density, \eqref{slope} gives $X_+\simeq W+L-T$, while \eqref{lower} gives $\omega_-\to\omega_T$. The electrons screen the field that separated LO from TO. The lower peak then says little about the density, and the upper one should be used.

\subsection*{How far to trust the density}

Even in the simple model, the measured peak fixes $n/(\varepsilon_\infty m)$, not $n$. It also belongs to light of finite wavevector and to electrons at 300 K that collide. Each effect can be sized for your peak.

\textbf{Band shape.} Let the band energy $\mathcal E$ obey $\mathcal E(1+\alpha\mathcal E)=\hbar^2k^2/2m\equiv\kappa$. To estimate $\alpha$, let one valence band at gap $E_g$ repel the conduction band through a matrix element $Kk$. With $y=\mathcal E-\hbar^2k^2/2m_0$,
\begin{equation}
y(y+E_g)=K^2k^2\ \Rightarrow\ y\simeq\frac{K^2k^2}{E_g}-\frac{(K^2k^2)^2}{E_g^3}.
\end{equation}
The $k^2$ term defines $m$, so $K^2k^2/E_g=(1-m/m_0)\kappa$. Comparison with $\mathcal E\simeq\kappa-\alpha\kappa^2$ gives $\alpha=(1-m/m_0)^2/E_g=0.61\ \mathrm{eV^{-1}}$ for $E_g=1.42$ eV.

\textbf{Wavevector and temperature.} Let $f(\mathcal E)$ be the Fermi function, $f'$ its energy derivative, $g(\mathcal E)$ the density of states with spin, and $v$ the speed. For a field $E$ along $\mathbf q$ varying as $e^{i(\mathbf q\cdot\mathbf r-\omega t)}$, the linearized collisionless Boltzmann equation gives the change of occupation
\begin{equation}
f_1=\frac{ieEv\mu\,f'}{\omega-qv\mu},
\end{equation}
where $\mu$ is the cosine between $\mathbf v$ and $\mathbf q$. The charge density is $\rho=-e\int d\mathcal E\,g\,\tfrac12\int_{-1}^{1}d\mu\,f_1$, and $\rho=-iqP$ gives the polarization $P$. With $x=\omega/qv$ and $\mu/(x-\mu)=-1+x/(x-\mu)$, the angular integral is elementary. The term $-\omega_p^2/\omega^2$ is replaced by
\begin{equation}
\chi=\frac{e^2}{\varepsilon_0\varepsilon_\infty q^2}\int d\mathcal E\,(-f')\,g
\left[1-\frac x2\ln\left|\frac{x+1}{x-1}\right|\right].
\label{chi}
\end{equation}
This is the real part; an imaginary part arises from electrons with $v>\omega/q$. At the two modes considered below such electrons are very few, so I neglect it. For large $x$ the bracket is $-1/(3x^2)-1/(5x^4)-\dots$.

As $q\to0$ the first term remains, and $n/m$ is replaced by $\int(-f')gv^2/3\,d\mathcal E$. Let $\mathcal N(\mathcal E)=k^3/3\pi^2$ be the number of states per volume below $\mathcal E$. Since $g=k^2/(\pi^2\hbar v)$ and $v=\hbar k/[m(1+2\alpha\mathcal E)]$,
\begin{equation}
\frac{gv^2}{3}=\frac{\mathcal N}{m(1+2\alpha\mathcal E)} .
\end{equation}
For $\alpha=0$, integration by parts returns $n/m$ at any temperature. For $\alpha>0$ the integral is smaller than $n/m$, which amounts to a heavier optical mass.

The second term matters at finite $q$. For a parabolic band, another integration by parts turns the first two terms into $-(\omega_p^2/\omega^2)(1+q^2\langle v^2\rangle/\omega^2)$, where $\langle v^2\rangle$ is the mean square speed. Higher terms add noticeably at the lower mode, so the table below uses the full integral. At zero temperature $\langle v^2\rangle=\tfrac35v_F^2$, with $v_F$ the Fermi velocity; heating at fixed density raises it.

In backscattering, neglecting the small change of the photon's wavevector, $q=4\pi n_r/\lambda$. A laser at $\lambda=1064$ nm, below the gap, with refractive index $n_r\approx3.5$ gives $q=0.041\ \mathrm{nm^{-1}}$. The density found above has $v_F=5.5\times10^5$ m/s, so $qv_F/\omega$ is 0.30 at the upper mode and 0.49 at the lower.

I evaluated \eqref{chi} numerically at 300 K. The chemical potential was adjusted until $\varepsilon(\omega_+)=0$; the density is then $\int fg\,d\mathcal E$, and the lower zero was found with the same electrons. Changes are relative to $1.10\times10^{18}\ \mathrm{cm^{-3}}$:
\begin{center}
\begin{tabular}{lccc}
Model & $n$ ($10^{18}$ cm$^{-3}$) & Change & $\omega_-$ (cm$^{-1}$)\\
Nonparabolic, $q\to0$ & 1.23 & $+11\%$ & 246.7\\
Parabolic, finite $q$ & 1.01 & $-9\%$ & 252.0\\
Both & 1.14 & $+3\%$ & 250.7
\end{tabular}
\end{center}
The first row corresponds to an optical mass of $0.075\,m_0$. It leaves $\omega_-$ alone because \eqref{lower} contains no mass. In the second row the moving electrons respond more strongly, so fewer are needed. The enhancement is larger at the lower frequency, where it acts like a larger $\omega_p$ and raises $\omega_-$. The near cancellation in the third row is not a general rule: with the same laser and temperature, a higher density makes the band-shape correction larger and the wavevector correction smaller.

\textbf{Collisions.} A mobility $\mu_e=2500\ \mathrm{cm^2/Vs}$ gives a damping rate $\gamma=e/(m\mu_e)$, or $56\ \mathrm{cm^{-1}}$. Take a phonon damping $\Gamma=3\ \mathrm{cm^{-1}}$ and return to the parabolic band at $q\to0$:
\begin{equation}
\frac{\varepsilon}{\varepsilon_\infty}=1+\frac{\omega_L^2-\omega_T^2}{\omega_T^2-\omega^2-i\omega\Gamma}-\frac{\omega_p^2}{\omega^2+i\omega\gamma}.
\end{equation}
Take first light scattered, with loss of photon energy, by fluctuations of the macroscopic field, that is, of the total longitudinal charge of ions and electrons together. Its spectrum is $(1+n_B)\,\mathrm{Im}(-1/\varepsilon)$: the response to an added charge is governed by $1/\varepsilon$, its dissipative part measures the fluctuations, and $n_B$ is the Bose occupation at 300 K. At unchanged density the computed upper peak lies at $398.6\ \mathrm{cm^{-1}}$. Moving it back to 400 requires $n=1.11\times10^{18}\ \mathrm{cm^{-3}}$, a rise of 0.9\%, and puts the lower peak at $245.4\ \mathrm{cm^{-1}}$. Thus even a width of tens of wavenumbers shifts the answer less than the band shape does. Other scattering mechanisms weight this spectrum differently and move broad peaks by different amounts. Scattering by the electron density alone multiplies it, for negligible phonon damping, by $[(\omega_L^2-\omega^2)/(\omega_T^2-\omega^2)]^2$; the same inversion then raises $n$ by about 0.5\% and puts the lower peak at $246.5\ \mathrm{cm^{-1}}$. Interference between scattering by the lattice displacement and by the electric field multiplies it by $[1+C\omega_T^2/(\omega_T^2-\omega^2)]^2$; with a Faust--Henry coefficient $C\approx-0.55$ the rise is 1.7\% and the lower peak lies at $248.8\ \mathrm{cm^{-1}}$. The tables above leave this interference out.

\subsection*{Compared with a real sample}

Apart from the mass, the material constants used here are rough room-temperature values for GaAs, and a density near $10^{18}\ \mathrm{cm^{-3}}$ is ordinary heavy n-type doping. Two assumptions of the exercise fail visibly at this density: the constant band-edge mass, which alone moves $n$ by 11\%, and $q\to0$, which with the 1064 nm laser moves it by 9\% the other way. A shorter laser wavelength gives a larger $q$, and the second correction grows quickly; at 785 nm it is about twice as large. There the neglected imaginary part of \eqref{chi} also broadens the lower mode, by 7 to $10\ \mathrm{cm^{-1}}$ for a parabolic band, and the light is above the gap, so it probes only a layer near the surface. Since $n\propto\varepsilon_\infty m$, a percentage error in either constant passes straight into the density. The given mass, $0.067\,m_0$, is the low-temperature band-edge value; at 300 K it is nearer $0.063\,m_0$, which lowers the density by about 6\%. Check also that the peak comes from the doped region: a carrier-free surface layer contributes a line at $\omega_L$, which must not be inserted as $\omega_+$.

For the exercise as posed, answer $n=1.10\times10^{18}\ \mathrm{cm^{-3}}$ and $\omega_-=247\ \mathrm{cm^{-1}}$. For a real sample measured as above, I would quote about $1.1\times10^{18}\ \mathrm{cm^{-3}}$, with an uncertainty of order ten per cent from the band shape, the wavevector and the material constants. I would look for the lower peak near $250\ \mathrm{cm^{-1}}$, allowing several wavenumbers either way for damping and for the interference left out above.
